# Why Matthiessen's rule is exact for alloy plus equipartition acoustic-phonon scattering: verification in Python

```python
"""
Result under test: for one isotropic parabolic band, short-range alloy scattering
and elastic equipartition acoustic-phonon scattering obey
    1/mu_total = 1/mu_alloy + 1/mu_acoustic
at every chemical potential, because both rates are constants times the same
density of states.  All mobilities are compared at equal temperature and density.
Symbols: E energy, k wave number, T temperature, eta = chemical potential / kT,
g(E) density of states per spin and volume, tau momentum relaxation time,
mu = e <<tau>> / m with <<tau>> the average weighted by E^(3/2) (-df0/dE).
Material numbers are rough typical values for bulk In(0.53)Ga(0.47)As.
SI units inside; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

hbar, kB, q_e, eps0 = const.hbar, const.k, const.e, const.epsilon_0
mass = 0.04 * const.m_e
lattice = 0.59e-9
fraction = 0.53
alloy_step = 0.5 * q_e
deformation = 7.0 * q_e
c_long, c_trans, density = 1.2e11, 5.0e10, 5500.0
eps_static, eps_high = 14.0, 11.6
phonon_LO = 0.032 * q_e
piezo = 0.1
gap = 0.8 * q_e
T0, n0 = 50.0, 1e20
site_volume = lattice**3 / 4
sound = np.sqrt(c_long / density)
eps = eps_static * eps0


def wave_number(E):
    return np.sqrt(2 * mass * E) / hbar


def dos(E):
    return (2 * mass)**1.5 * np.sqrt(E) / (4 * np.pi**2 * hbar**3)


def alloy_rate(E):
    strength = fraction * (1 - fraction) * alloy_step**2 * site_volume
    return 2 * np.pi / hbar * strength * dos(E)


def acoustic_rate(E, T):
    return 2 * np.pi / hbar * deformation**2 * kB * T / c_long * dos(E)


def fermi_half(eta):
    top = np.sqrt(max(eta, 0) + 50)
    return quad(lambda u: 2 * u * u * expit(eta - u * u), 0, top,
                epsabs=0, epsrel=1e-10, limit=300)[0]


def eta_from_density(n, T):
    Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
    return brentq(lambda y: Nc * 2 / np.sqrt(np.pi) * fermi_half(y) / n - 1,
                  -30, 60)


def average(tau, eta, T):
    """Transport average of tau(E), midpoint rule in u = sqrt(E/kT)."""
    top = np.sqrt(max(eta, 0) + 45)
    u = (np.arange(40000) + 0.5) * top / 40000
    weight = u**4 / np.cosh((u * u - eta) / 2)**2
    return np.sum(weight * tau(u * u * kB * T)) / np.sum(weight)


def mobility(rate, eta, T):
    return q_e / mass * average(lambda E: 1 / rate(E), eta, T)


# --- density of states against a count of plane waves in a periodic box
side = 1e-6
axis = np.arange(-56, 57)
n2 = (axis[:, None, None]**2 + axis[None, :, None]**2 + axis[None, None, :]**2)
counted = np.count_nonzero((n2 > 40**2) & (n2 < 55**2))
E_lo, E_hi = [(hbar * 2 * np.pi * r / side)**2 / (2 * mass) for r in (40, 55)]
E_mid = E_lo + (np.arange(2000) + 0.5) * (E_hi - E_lo) / 2000
predicted = side**3 * np.sum(dos(E_mid)) * (E_hi - E_lo) / 2000
assert abs(counted / predicted - 1) < 2e-3

# --- random-alloy matrix elements by Fourier transform of explicit alloys
rng = np.random.default_rng(7)
cells, samples = 24, 60
power = np.zeros((cells,) * 3)
for _ in range(samples):
    occupied = (rng.random((cells,) * 3) < fraction).astype(float)
    power += np.abs(np.fft.fftn(occupied) / cells**3)**2 / samples
index = np.fft.fftfreq(cells) * cells
r2 = index[:, None, None]**2 + index[None, :, None]**2 + index[None, None, :]**2
expected_power = fraction * (1 - fraction) / cells**3
long_wave = power[(r2 > 0) & (r2 <= 16)].mean() / expected_power
short_wave = power[r2 > 100].mean() / expected_power
assert abs(long_wave - 1) < 0.06 and abs(short_wave - 1) < 0.02

# --- acoustic rate from its definition: Bose occupation, phonon energy kept
nodes, weights = np.polynomial.legendre.leggauss(80)


def acoustic_rate_full(E, T):
    k, k_s = wave_number(E), mass * sound / hbar
    total = 0.0
    for sign in (1, -1):
        low = max(0.0, 2 * (k_s - k)) if sign == 1 else 0.0
        high = 2 * (k + sign * k_s)
        if high <= low:
            continue
        q = low + (high - low) * (nodes + 1) / 2
        occupation = 1 / np.expm1(hbar * sound * q / (kB * T))
        occupation = occupation + (1 if sign == -1 else 0)
        coupling = deformation**2 * hbar * q / (2 * density * sound)
        total += np.sum(weights * q * coupling * occupation) * (high - low) / 2
    return mass / (2 * np.pi * hbar**3 * k) * total


E_th = kB * T0
full_ratio = acoustic_rate_full(E_th, T0) / acoustic_rate(E_th, T0)
assert abs(full_ratio - 1) < 5e-3

# --- the rule with directly integrated phonon rates, several statistics
u_grid = np.linspace(0.1, 8, 120)
slope = [acoustic_rate_full(u * u * E_th, T0) / u for u in u_grid]


def acoustic_table(E):
    u = np.sqrt(E / E_th)
    return u * np.interp(u, u_grid, slope)


for eta in (-5.0, 0.0, 5.0):
    separate = (1 / mobility(alloy_rate, eta, T0)
                + 1 / mobility(acoustic_table, eta, T0))
    together = mobility(lambda E: alloy_rate(E) + acoustic_table(E), eta, T0)
    assert abs(together * separate - 1) < 1e-4
    closed = np.log1p(np.exp(eta)) / (1.5 * fermi_half(eta))
    direct = average(lambda E: np.sqrt(E_th / E), eta, T0)
    assert abs(closed / direct - 1) < 1e-5

# --- identity that decides when the rule is exact
a_, t1, t2 = sp.symbols("a t1 t2", positive=True)
gap_expr = (a_**2 * t1 + (1 - a_)**2 * t2 - t1 * t2 / (t1 + t2)
            - (a_ * t1 - (1 - a_) * t2)**2 / (t1 + t2))
assert sp.simplify(gap_expr) == 0


# --- contrast: unequal energy laws E^(-1/2) and E^(3/2), equal mobilities
def power_law_excess(eta):
    first = average(lambda E: (E / E_th)**-0.5, eta, T0)
    second = average(lambda E: (E / E_th)**1.5, eta, T0)
    both = average(lambda E: 1 / (first * (E / E_th)**0.5
                                  + second * (E / E_th)**-1.5), eta, T0)
    return 0.5 / both - 1


excess_nondeg, excess_deg = power_law_excess(-5.0), power_law_excess(40.0)
assert excess_nondeg > 0.1 and 0 < excess_deg < 0.01


# --- Boltzmann equation with inelastic phonons and in-scattering (nondegenerate)
# Five basis terms give only the order of magnitude of the tiny excess at 50 K;
# a converged grid solution gives 4.6e-7 there.
def boltzmann_matrices(a, size=5):
    """u = k/k_thermal, a = sound speed / thermal speed; basis u^0..u^(size-1).
    Rates are in units of the elastic equipartition phonon rate at E = kT."""
    A_al, A_ac = np.zeros((size, size)), np.zeros((size, size))
    drive, powers = np.zeros(size), np.arange(size)
    for lo_u, hi_u, count in ((0, a, 40), (a, 2 * a, 40), (2 * a, 7, 160)):
        x, w = np.polynomial.legendre.leggauss(count)
        for u, wu in zip(lo_u + (hi_u - lo_u) * (x + 1) / 2,
                         w * (hi_u - lo_u) / 2):
            row = wu * u * u * np.exp(-u * u) * u**powers
            drive += row * u
            A_al += np.outer(row, u * u**powers)
            for sign in (1, -1):
                low = max(0.0, 2 * (a - u)) if sign == 1 else 0.0
                high = 2 * (u + sign * a)
                if high <= low:
                    continue
                p = low + (high - low) * (nodes + 1) / 2
                occ = 1 / np.expm1(2 * a * p) + (1 if sign == -1 else 0)
                W = weights * (high - low) / 2 * a / (2 * u) * p * p * occ
                u_new = np.sqrt(u * u + sign * 2 * a * p)
                cosine = (u * u + u_new**2 - p * p) / (2 * u * u_new)
                back = (W * cosine) @ u_new[:, None]**powers
                A_ac += np.outer(row, W.sum() * u**powers - back)
    assert np.max(np.abs(A_ac - A_ac.T)) < 1e-4 * np.max(np.abs(A_ac))
    return drive, A_al, (A_ac + A_ac.T) / 2


def solve_tau(drive, A):
    return drive @ np.linalg.solve(A, drive) / (3 * np.sqrt(np.pi) / 8)


def inelastic_excess(T):
    a = sound / np.sqrt(2 * kB * T / mass)
    drive, A_al, A_ac = boltzmann_matrices(a)
    separate = 1 / solve_tau(drive, A_al) + 1 / solve_tau(drive, A_ac)
    excess = 1 / solve_tau(drive, A_al + A_ac) / separate - 1
    return a, excess, solve_tau(drive, A_ac) * 3 * np.sqrt(np.pi) / 4


speed_ratio, excess_50, ac_change_50 = inelastic_excess(T0)
speed_ratio_1, excess_1, ac_change_1 = inelastic_excess(1.0)
assert abs(ac_change_50 - 1) < 0.01
assert -1e-9 < excess_50 < 1e-4 and excess_1 > 10 * abs(excess_50)


# --- mechanisms outside the model, for sizing
def impurity_rate(E, n, T):
    k, screen2 = wave_number(E), q_e**2 * n / (eps * kB * T)
    b = 4 * k * k / screen2
    angular = (np.log1p(b) - b / (1 + b)) / (8 * k**4)
    return 2 * np.pi / hbar * n * dos(E) * (q_e**2 / eps)**2 * angular


def piezo_rate(E, T):
    stiffness = 12 / 35 / c_long + 16 / 35 / c_trans
    coupling = (q_e * piezo / eps)**2 * kB * T * stiffness
    return 2 * np.pi / hbar * dos(E) * coupling / (2 * wave_number(E)**2)


polar = q_e**2 * phonon_LO / (2 * eps0) * (1 / eps_high - 1 / eps_static)


def polar_rate(E, T):
    """Out-scattering rate by absorption and emission of optical phonons."""
    N = 1 / np.expm1(phonon_LO / (kB * T))
    k, k_up = wave_number(E), wave_number(E + phonon_LO)
    k_dn = wave_number(np.maximum(E - phonon_LO, 0))
    logs = N * np.log((k_up + k) / (k_up - k))
    logs = logs + (N + 1) * np.log((k + k_dn) / (k - k_dn))
    return mass * polar / (2 * np.pi * hbar**3 * k) * logs


k_th = wave_number(E_th)
screen2 = q_e**2 * n0 / (eps * E_th)
angle = quad(lambda y: 0.5 * y / (2 * k_th**2 * y + screen2)**2 * k_th**4, 0, 2,
             points=[0.001, 0.01, 0.1], epsabs=0, epsrel=1e-9, limit=300)[0]
direct = 2 * np.pi / hbar * n0 * dos(E_th) * (q_e**2 / eps)**2 * angle / k_th**4
assert abs(direct / impurity_rate(E_th, n0, T0) - 1) < 1e-6
k_up = wave_number(E_th + phonon_LO)
angle = quad(lambda c: 0.5 * k_th**2 / (k_th**2 + k_up**2 - 2 * k_th * k_up * c),
             -1, 1)[0] / k_th**2
direct = (2 * np.pi / hbar * dos(E_th + phonon_LO) * polar * angle
          / np.expm1(phonon_LO / E_th))
assert abs(direct / polar_rate(E_th, T0) - 1) < 1e-6

# --- worked example
cm2 = 1e4


def model_rate(T):
    return lambda E: alloy_rate(E) + acoustic_rate(E, T)


def three_mobilities(n, T):
    eta = eta_from_density(n, T)
    return (eta, mobility(alloy_rate, eta, T),
            mobility(lambda E: acoustic_rate(E, T), eta, T),
            mobility(model_rate(T), eta, T))


def loss(extra, n, T):
    eta = eta_from_density(n, T)
    base = mobility(model_rate(T), eta, T)
    return 100 * (1 - mobility(lambda E: model_rate(T)(E) + extra(E), eta, T) / base)


print("INPUTS (rough values, In0.53Ga0.47As)")
print(f"mass {mass/const.m_e:.3f} m_e; lattice constant {lattice*1e9:.2f} nm")
print(f"In fraction {fraction:.2f}; alloy step {alloy_step/q_e:.2f} eV")
print(f"deformation potential {deformation/q_e:.1f} eV; c_l {c_long/1e9:.0f} GPa")
print(f"mass density {density/1000:.2f} g/cm3; sound speed {sound/1000:.2f} km/s")
print(f"site volume {site_volume*1e27:.4f} nm3; kT at {T0:.0f} K {E_th/q_e*1e3:.3f} meV")
print(f"c_t {c_trans/1e9:.0f} GPa; piezo constant {piezo:.2f} C/m2")
print(f"eps static {eps_static:.1f}, high-frequency {eps_high:.1f}")
print(f"optical phonon {phonon_LO/q_e*1e3:.0f} meV; gap {gap/q_e:.1f} eV")
print("MICROSCOPIC CHECKS")
print(f"box states counted/predicted {counted/predicted:.5f}")
print(f"alloy |M|^2 / formula: small q {long_wave:.3f}, large q {short_wave:.3f}")
print(f"full/equipartition phonon rate at E=kT {full_ratio:.5f}")
print("RATES at 50 K (1/ns): E/kT, alloy, acoustic, ratio")
for x in (0.5, 1.0, 4.0):
    ra, rp = alloy_rate(x * E_th), acoustic_rate(x * E_th, T0)
    print(f"  {x:.1f}  {ra/1e9:.2f}  {rp/1e9:.3f}  {ra/rp:.3f}")
print(f"nondegenerate factor 4/(3 sqrt(pi)) {4/(3*np.sqrt(np.pi)):.4f}")
print("MOBILITIES (cm2/Vs): alloy, acoustic, combined, rule")
for n, T in ((n0, T0), (1e23, T0), (n0, 300.0)):
    eta, m_al, m_ac, m_tot = three_mobilities(n, T)
    rule = 1 / (1 / m_al + 1 / m_ac)
    print(f"n = {n/1e6:.0e} cm^-3, T = {T:.0f} K, eta = {eta:.2f}")
    print(f"  {m_al*cm2:.4e} {m_ac*cm2:.4e} {m_tot*cm2:.4e} {rule*cm2:.4e}")
print("CONTRAST: tau ~ E^-1/2 with E^3/2, equal mobilities")
print(f"excess of 1/mu over rule, eta=-5: {100*excess_nondeg:.1f} %")
print(f"excess of 1/mu over rule, eta=40: {100*excess_deg:.3f} %")
print("INELASTIC PHONONS, alloy and phonon strengths set equal")
for T, a, ex, ch in ((T0, speed_ratio, excess_50, ac_change_50),
                     (1.0, speed_ratio_1, excess_1, ac_change_1)):
    print(f"{T:.0f} K: sound/thermal speed {a:.4f}, five-term estimate of 1/mu excess {ex:.1e}")
    print(f"  acoustic mobility inelastic/elastic {ch:.5f}")
print("NEGLECTED: loss of combined mobility if added alone")
print(f"impurities 1e14 cm^-3, 50 K: {loss(lambda E: impurity_rate(E, n0, T0), n0, T0):.1f} %")
print(f"impurities 1e15 cm^-3, 50 K: {loss(lambda E: impurity_rate(E, 1e21, T0), 1e21, T0):.1f} %")
print(f"piezoelectric phonons, 50 K: {loss(lambda E: piezo_rate(E, T0), n0, T0):.1f} %")
print(f"polar optical (overestimate, no in-scattering), 50 K: {loss(lambda E: polar_rate(E, T0), n0, T0):.1f} %")
print(f"polar optical (overestimate, no in-scattering), 300 K: {loss(lambda E: polar_rate(E, 300.0), n0, 300.0):.1f} %")
eta0, mu_al, mu_ac, mu_model = three_mobilities(n0, T0)
parts = [alloy_rate, lambda E: acoustic_rate(E, T0),
         lambda E: impurity_rate(E, n0, T0), lambda E: piezo_rate(E, T0),
         lambda E: polar_rate(E, T0)]
mu_all = mobility(lambda E: sum(r(E) for r in parts), eta0, T0)
rule_all = 1 / sum(1 / mobility(r, eta0, T0) for r in parts)
assert mu_all < rule_all
print(f"all five, 1e14 cm^-3, 50 K: from summed rates {mu_all*cm2:.3e} cm2/Vs")
print(f"  rule {rule_all*cm2:.3e} cm2/Vs, too high by {100*(rule_all/mu_all-1):.1f} %")
print(f"nonparabolicity parameter kT/gap (mobility shift is several times this) {100*E_th/gap:.2f} %")
born = mass * alloy_step * site_volume / (2 * np.pi * hbar**2)
print(f"Born: scattering length / cell size {born/site_volume**(1/3):.4f}")
print(f"largest elastic q at E=kT times cell size {2*k_th*site_volume**(1/3):.4f}")
print(f"screening (q_D/2k)^2 at E=kT {screen2/(4*k_th**2):.5f}")
print(f"sound speed / low-field mobility (heating starts well below) {sound/mu_model/100:.2f} V/cm")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough values, In0.53Ga0.47As)
mass 0.040 m_e; lattice constant 0.59 nm
In fraction 0.53; alloy step 0.50 eV
deformation potential 7.0 eV; c_l 120 GPa
mass density 5.50 g/cm3; sound speed 4.67 km/s
site volume 0.0513 nm3; kT at 50 K 4.309 meV
c_t 50 GPa; piezo constant 0.10 C/m2
eps static 14.0, high-frequency 11.6
optical phonon 32 meV; gap 0.8 eV
MICROSCOPIC CHECKS
box states counted/predicted 0.99890
alloy |M|^2 / formula: small q 1.009, large q 1.001
full/equipartition phonon rate at E=kT 0.99866
RATES at 50 K (1/ns): E/kT, alloy, acoustic, ratio
  0.5  38.60  3.403  11.343
  1.0  54.59  4.813  11.343
  4.0  109.19  9.626  11.343
nondegenerate factor 4/(3 sqrt(pi)) 0.7523
MOBILITIES (cm2/Vs): alloy, acoustic, combined, rule
n = 1e+14 cm^-3, T = 50 K, eta = -4.91
  6.0523e+05 6.8653e+06 5.5620e+05 5.5620e+05
n = 1e+17 cm^-3, T = 50 K, eta = 4.36
  3.6198e+05 4.1061e+06 3.3266e+05 3.3266e+05
n = 1e+14 cm^-3, T = 300 K, eta = -7.60
  2.4733e+05 4.6759e+05 1.6177e+05 1.6177e+05
CONTRAST: tau ~ E^-1/2 with E^3/2, equal mobilities
excess of 1/mu over rule, eta=-5: 41.8 %
excess of 1/mu over rule, eta=40: 0.204 %
INELASTIC PHONONS, alloy and phonon strengths set equal
50 K: sound/thermal speed 0.0240, five-term estimate of 1/mu excess 2.0e-07
  acoustic mobility inelastic/elastic 1.00147
1 K: sound/thermal speed 0.1697, five-term estimate of 1/mu excess 4.7e-04
  acoustic mobility inelastic/elastic 1.07828
NEGLECTED: loss of combined mobility if added alone
impurities 1e14 cm^-3, 50 K: 42.8 %
impurities 1e15 cm^-3, 50 K: 74.4 %
piezoelectric phonons, 50 K: 12.4 %
polar optical (overestimate, no in-scattering), 50 K: 5.2 %
polar optical (overestimate, no in-scattering), 300 K: 94.4 %
all five, 1e14 cm^-3, 50 K: from summed rates 2.928e+05 cm2/Vs
  rule 3.833e+05 cm2/Vs, too high by 30.9 %
nonparabolicity parameter kT/gap (mobility shift is several times this) 0.54 %
Born: scattering length / cell size 0.0058
largest elastic q at E=kT times cell size 0.0500
screening (q_D/2k)^2 at E=kT 0.00166
sound speed / low-field mobility (heating starts well below) 0.84 V/cm
ALL CHECKS PASSED
```
